**Self-consistency map of two-electron ions: convergence and damping**

The program treats restricted Hartree-Fock iteration with the local operator $F=h+J[\rho]$, where $h$ is the one-electron operator and $J[\rho]$ the repulsion of the one-electron density $\rho=\phi^2$. With $L=F-\varepsilon$ on the space orthogonal to $\phi$ and $K_{ab}=(a\phi|b\phi)$, the linearised map has eigenvalues $-\kappa_i\le0$, and mixing a fraction $\alpha$ of the output converges locally for $0<\alpha<2/(1+\kappa)$, where $\kappa$ is the largest $\kappa_i$. It asserts that the lowest eigenvalue of a finite-difference Jacobian of the actual map equals $-\kappa$, and that error multipliers measured in real iterations agree with $1-\alpha(1+\kappa)$ on both sides of the damping limit. It also asserts the virial theorem, the slope $-6/(16Z-11)$ of the one-exponent model, and the approach of $Z\kappa$ to its large-$Z$ limit. The output shows $\kappa=0.294$ for He and $1.178$ for H⁻, with damping limits $1.546$ and $0.918$; $\kappa=1$ is reached at $Z=1.0577$. Direct minimisation of the two-orbital energy $W$ finds a gain from different orbitals at a charge 0.02 below this value and none at 0.02 above it. For H⁻ the plain iteration never raises $W$ and ends in a two-cycle whose outer orbital spreads with the basis, and the static field of a hydrogen atom is found to have no bound s state.

## Check in Python

```python
# Result under test: for a two-electron ion in restricted Hartree-Fock, the
# linearised self-consistency map has eigenvalues -kappa_i <= 0, with kappa_i
# the eigenvalues of L^-1 (2K). Plain iteration converges locally if the
# largest, kappa, is below 1; mixing a fraction alpha of the output converges
# locally for 0 < alpha < 2/(1+kappa).
# Symbols (hartree atomic units): Z nuclear charge, P(r) = r*R(r) radial
# orbital, rho = P^2 one-electron radial density, F = h + J[rho],
# L = F - eps on the complement of the orbital, K_ab = (a phi|b phi),
# W(a,b) = <a|h|a> + <b|h|b> + (aa|bb).
import numpy as np
from scipy.linalg import eigh
from scipy.special import gammaln
from scipy.optimize import brentq, minimize
from scipy.integrate import solve_ivp

NGRID = 200
X, WX = np.polynomial.legendre.leggauss(NGRID)
LEG = np.polynomial.legendre.legvander(X, NGRID)
# CUM[i, j]: integral from -1 to X[i] of the j-th Lagrange polynomial
CUM = 0.5 * WX * ((X[:, None] + 1)
                  + (LEG[:, 2:] - LEG[:, :-2]) @ LEG[:, 1:NGRID].T)


def laguerre_times(env, n, a, t):
    # env * L_k^(a)(t) for k = 0..n-1, by the three-term recurrence
    out = [env, (1 + a - t) * env]
    for k in range(1, n - 1):
        out.append(((2 * k + 1 + a - t) * out[k] - (k + a) * out[k - 1])
                   / (k + 1))
    return out


class Ion:
    # The map r = (scale/Z)(1+x)/(1-x) must place enough points at large r to
    # resolve the oscillations of the highest basis functions there.
    def __init__(self, Z, nbasis=40, scale=20.0):
        self.Z, self.n = Z, nbasis
        self.r = scale / Z * (1 + X) / (1 - X)
        self.jac = 2 * scale / Z / (1 - X) ** 2
        self.w = WX * self.jac
        self.B, self.dB = self.basis(0)
        self.T, self.h = self.core(0, self.B, self.dB)
        self.G = self.kernel(0)

    def basis(self, l):
        beta, r = 0.8 * self.Z, self.r
        t = np.minimum(2 * beta * r, 1400.0)
        env = r ** (l + 1) * np.exp(-t / 2)
        lag = laguerre_times(env, self.n, 2 * l + 2, t)
        lag_up = laguerre_times(env, self.n, 2 * l + 3, t)
        val, der = [], []
        for k in range(self.n):
            norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 2 * l + 3)
                                 + (2 * l + 3) * np.log(2 * beta)))
            p = norm * lag[k]
            d = ((l + 1) / r - beta) * p
            if k > 0:
                d = d - 2 * beta * norm * lag_up[k - 1]
            val.append(p)
            der.append(d)
        return np.array(val).T, np.array(der).T

    def overlap_error(self):
        S = self.B.T @ (self.w[:, None] * self.B)
        return float(np.max(np.abs(S - np.eye(self.n))))

    def core(self, l, B, dB):
        w, r = self.w[:, None], self.r[:, None]
        T = 0.5 * dB.T @ (w * dB) + 0.5 * l * (l + 1) * B.T @ (w / r**2 * B)
        return T, T - self.Z * B.T @ (w / r * B)

    def kernel(self, l):
        r, ri = self.r, self.r[:, None]
        inner = CUM * self.jac * r**l / ri ** (l + 1)
        outer = (WX - CUM) * self.jac / r ** (l + 1) * ri**l
        return (inner + outer) / (2 * l + 1)

    def jmat(self, rho, B=None):
        B = self.B if B is None else B
        return B.T @ ((self.w * (self.G @ rho))[:, None] * B)

    def output(self, rho):
        e, U = eigh(self.h + self.jmat(rho))
        return e[0], U[:, 0]

    def dens(self, c):
        return (self.B @ c) ** 2

    def start(self):
        z = self.Z - 5 / 16
        return 4 * z**3 * self.r**2 * np.exp(-2 * z * self.r)

    def iterate(self, alpha, tol, nmax=400):
        rho = self.start()
        for k in range(1, nmax + 1):
            new = self.dens(self.output(rho)[1])
            if np.max(np.abs(new - rho)) < tol:
                return k, new
            rho = (1 - alpha) * rho + alpha * new
        return None, rho

    def mean_r(self, c):
        return float(np.sum(self.w * self.r * self.dens(c)))

    def W(self, a, b):
        return float(a @ self.h @ a + b @ self.h @ b
                     + a @ self.jmat(self.dens(b)) @ a)

    def solve(self):
        steps, self.rho = self.iterate(0.5, 1e-10 * self.Z)
        assert steps is not None
        self.e, self.U = eigh(self.h + self.jmat(self.rho))
        self.c = self.U[:, 0]
        self.rho = self.dens(self.c)
        self.E = self.W(self.c, self.c)
        self.kap, self.mode, self.stiff, self.rep = self.response(self.e, self.U)
        self.kappa = self.kap[-1]
        return self

    def response(self, e, U):
        orb = self.B @ U
        pair = orb[:, 1:] * orb[:, :1]
        K = pair.T @ (self.w[:, None] * (self.G @ pair))
        K = 0.5 * (K + K.T)
        L = np.diag(e[1:] - e[0])
        kap, vec = eigh(2 * K, L)
        v = vec[:, -1] / np.linalg.norm(vec[:, -1])
        return kap, U[:, 1:] @ v, float(v @ L @ v), float(2 * v @ K @ v)

    def kappa_p(self):
        B, dB = self.basis(1)
        F = self.core(1, B, dB)[1] + self.jmat(self.rho, B)
        pair = B * (self.B @ self.c)[:, None]
        K = pair.T @ (self.w[:, None] * (self.kernel(1) @ pair))
        return eigh(K + K.T, F - self.e[0] * np.eye(self.n),
                    eigvals_only=True)[-1]

    def jacobian_eigs(self, step=1e-4):
        cols = []
        for a in range(1, self.n):
            out = []
            for s in (step, -step):
                c = self.c + s * self.U[:, a]
                o = self.output(self.dens(c / np.linalg.norm(c)))[1]
                out.append(o * np.sign(o @ self.c))
            cols.append(self.U[:, 1:].T @ (out[0] - out[1]) / (2 * step))
        return np.linalg.eigvals(np.array(cols).T)

    def multiplier(self, alpha, amp, steps):
        # error ratio seen in a real mixed iteration started near the solution
        d = amp * (self.start() - self.rho)
        for _ in range(steps):
            old, rho = d, self.rho + d
            rho = (1 - alpha) * rho + alpha * self.dens(self.output(rho)[1])
            d = rho - self.rho
        return float(np.sum(self.w * d * old) / np.sum(self.w * old * old))

    def plain_cycle(self, nmax=400):
        c = self.c + 1e-3 * self.mode
        c = c / np.linalg.norm(c)
        orbs, eps, Ws = [c], [self.e[0]], []
        for _ in range(nmax):
            e, new = self.output(self.dens(orbs[-1]))
            Ws.append(self.W(orbs[-1], new))
            orbs.append(new)
            eps.append(e)
        two = sorted([(self.mean_r(orbs[-k]), eps[-k]) for k in (1, 2)])
        drift = np.max(np.abs(self.dens(orbs[-1]) - self.dens(orbs[-3])))
        return two, np.array(Ws), drift

    def minimise_pair(self):
        # direct descent of W over two free orbitals, without any iteration map
        e, U = eigh(self.h)
        s = 1 / np.sqrt(e - e[0] + 0.05)
        n = self.n

        def fun(x):
            raw = [U @ (s * x[:n]), U @ (s * x[n:])]
            nrm = [np.linalg.norm(v) for v in raw]
            a, b = raw[0] / nrm[0], raw[1] / nrm[1]
            grad = []
            for p, q, m in ((a, b, nrm[0]), (b, a, nrm[1])):
                pot = self.w * (self.G @ self.dens(q))
                g = 2 * (self.h @ p + self.B.T @ (pot * (self.B @ p)))
                grad.append(s * (U.T @ (g - p * (p @ g))) / m)
            return self.W(a, b), np.concatenate(grad)

        x0 = np.zeros(2 * n)
        x0[0] = x0[n] = 1 / s[0]
        x0[n + 1] = 0.5 / s[1]
        return minimize(fun, x0, jac=True, method="BFGS",
                        options={"gtol": 1e-8, "maxiter": 3000}).fun


def exponent_slope(ion):
    # slope of the map input exponent -> best output exponent, by quadrature
    r, w, Z = ion.r, ion.w, ion.Z

    def best(zin):
        V = ion.G @ (4 * zin**3 * r**2 * np.exp(-2 * zin * r))

        def force(z):
            p2 = 4 * z**3 * r**2 * np.exp(-2 * z * r)
            return z - Z + np.sum(w * V * p2 * (3 / z - 2 * r))
        return brentq(force, 0.6 * (Z - 5 / 16), 1.4 * (Z - 5 / 16), xtol=1e-13)
    z0, d = Z - 5 / 16, 1e-3
    assert abs(best(z0) - z0) < 1e-7
    return (best(z0 + d) - best(z0 - d)) / (2 * d)


print("Units: energies in hartree, lengths in bohr")
for scale in (4.0, 20.0):
    print(f"Basis overlap error, grid scale {scale:.0f}/Z: "
          f"{Ion(1.0, scale=scale).overlap_error():.1e}")
he, hm = Ion(2.0).solve(), Ion(1.0).solve()
for name, ion in (("He", he), ("H-", hm)):
    r = ion.r
    assert ion.overlap_error() < 1e-8
    V1s = ion.G @ (4 * r**2 * np.exp(-2 * r))
    assert np.max(np.abs(V1s - (1 / r - (1 + 1 / r) * np.exp(-2 * r)))) < 1e-7
    kinetic = 2 * ion.c @ ion.T @ ion.c
    assert abs(ion.E + kinetic) < 1e-6
    jac = ion.jacobian_eigs()
    assert abs(jac.real.min() + ion.kappa) < 1e-4 * (1 + ion.kappa)
    assert jac.real.max() < 1e-4 and np.max(np.abs(jac.imag)) < 1e-4
    assert ion.kap[0] > -1e-8
    kp = ion.kappa_p()
    assert kp < ion.kappa
    P, dP = ion.B @ ion.c, ion.dB @ ion.c
    breath = 0.5 * P + r * dP
    breath = breath - P * np.sum(ion.w * P * breath)
    breath = breath / np.sqrt(np.sum(ion.w * breath**2))
    overlap = abs(np.sum(ion.w * breath * (ion.B @ ion.mode)))
    assert overlap > 0.8
    slope, model = exponent_slope(ion), 6 / (16 * ion.Z - 11)
    assert abs(slope + model) < 1e-4
    print(f"{name}: total energy {ion.E:.6f}, orbital energy {ion.e[0]:.6f}")
    print(f"{name}: mean radius {ion.mean_r(ion.c):.4f} bohr")
    print(f"{name}: kappa {ion.kappa:.5f}, second kappa {ion.kap[-2]:.5f}")
    print(f"{name}: lowest Jacobian eigenvalue, finite diff. {jac.real.min():.5f}")
    print(f"{name}: worst mode stiffness <L> {ion.stiff:.5f} hartree")
    print(f"{name}: worst mode repulsion <2K> {ion.rep:.5f} hartree")
    print(f"{name}: overlap of worst mode with breathing {overlap:.4f}")
    print(f"{name}: kappa for p-type perturbations {kp:.5f}")
    print(f"{name}: one-exponent model kappa {model:.5f}, map slope {slope:.5f}")
    amax, aopt = 2 / (1 + ion.kappa), 2 / (2 + ion.kappa)
    print(f"{name}: damping limit {amax:.4f}, best alpha {aopt:.4f}, "
          f"best rate {ion.kappa / (2 + ion.kappa):.4f}")
    for f in (0.97, 1.03):
        m = ion.multiplier(f * amax, 1e-5, 30)
        assert abs(m - (1 - f * amax * (1 + ion.kappa))) < 3e-3
        assert (abs(m) < 1) == (f < 1)
        print(f"{name}: measured multiplier at alpha {f * amax:.4f}: {m:.4f}")
    rho, radii = ion.start(), []
    for _ in range(6):
        c = ion.output(rho)[1]
        radii.append(ion.mean_r(c))
        rho = ion.dens(c)
    print(f"{name}: plain iteration, mean radii (bohr) "
          + " ".join(f"{x:.4f}" for x in radii))

m_he, m_hm = he.multiplier(1.0, 1e-3, 8), hm.multiplier(1.0, 1e-6, 10)
assert abs(m_he + he.kappa) < 3e-3 and abs(m_hm + hm.kappa) < 3e-3
assert he.kappa < 1 < hm.kappa
print(f"Measured plain multipliers: He {m_he:.4f}, H- {m_hm:.4f}")

count_he = he.iterate(1.0, 1e-8)[0]
assert count_he is not None
print(f"He: plain iteration, steps to density change 1e-8: {count_he}")
best_alpha, limit = 2 / (2 + hm.kappa), 2 / (1 + hm.kappa)
counts = {}
for alpha in (0.3, best_alpha, 0.95 * limit, 1.0):
    counts[alpha] = hm.iterate(alpha, 1e-8)[0]
    text = counts[alpha] if counts[alpha] else "not reached in 400"
    print(f"H-: alpha {alpha:.4f}, steps to density change 1e-8: {text}")
assert counts[1.0] is None and counts[best_alpha] is not None
assert counts[0.3] is not None and counts[best_alpha] < counts[0.3]

# Large-charge law: L ~ Z^2 and K ~ Z
bare = Ion(1.0)
limit_c = bare.response(*eigh(bare.h))[0][-1]
heavy = Ion(40.0).solve().kappa * 40
assert abs(heavy / limit_c - 1) < 0.05
print(f"Z*kappa: large-Z limit {limit_c:.5f}, at Z=40 {heavy:.5f}")

# Critical charge, and the onset of different orbitals from direct descent
Zc = brentq(lambda Z: Ion(Z).solve().kappa - 1, 1.0, 1.2, xtol=1e-7)
print(f"Critical charge with kappa = 1: {Zc:.5f} (model {17 / 16:.4f})")
below, above = Ion(Zc - 0.02).solve(), Ion(Zc + 0.02).solve()
drop_below = below.E - below.minimise_pair()
drop_above = above.E - above.minimise_pair()
assert drop_below > 1e-6 and abs(drop_above) < 1e-7
print(f"Energy gain of two different orbitals at Zc-0.02: {drop_below:.3e}")
print(f"Energy gain of two different orbitals at Zc+0.02: {abs(drop_above):.1e}")

# Fate of plain iteration for H- in two basis sizes
small = Ion(1.0, 25).solve()
fate = []
for ion in (small, hm):
    two, Ws, drift = ion.plain_cycle()
    assert drift < 1e-7 and np.max(np.diff(Ws)) < 1e-9
    assert two[1][1] > 0 and Ws[-1] > -0.5
    fate.append((two[1][0], Ws[-1]))
    print(f"H- cycle, {ion.n} functions: mean radii {two[0][0]:.4f} and "
          f"{two[1][0]:.2f} bohr")
    print(f"H- cycle, {ion.n} functions: outer level {two[1][1]:.6f}, "
          f"W from {Ws[0]:.6f} to {Ws[-1]:.6f}")
assert fate[1][0] > fate[0][0] and fate[1][1] < fate[0][1]
W_direct = hm.minimise_pair()
assert abs(W_direct - fate[1][1]) < 1e-6
print(f"H-: W by direct minimisation, {hm.n} functions: {W_direct:.6f}")

# Zero-energy s wave in the static field of a hydrogen atom: no node, no binding
wave = solve_ivp(lambda r, y: [y[1], -2 * (1 + 1 / r) * np.exp(-2 * r) * y[0]],
                 (1e-6, 30), [1e-6, 1.0], rtol=1e-10, atol=1e-13)
u_end, du_end = wave.y[:, -1]
assert wave.success and wave.y[0].min() > 0 and du_end > 0
print(f"Static H field: scattering length {30 - u_end / du_end:.3f} bohr, no node")
print("no test failed")
```

Printed output:

```
Units: energies in hartree, lengths in bohr
Basis overlap error, grid scale 4/Z: 2.2e-03
Basis overlap error, grid scale 20/Z: 2.5e-14
He: total energy -2.861680, orbital energy -0.917956
He: mean radius 0.9273 bohr
He: kappa 0.29379, second kappa 0.03146
He: lowest Jacobian eigenvalue, finite diff. -0.29379
He: worst mode stiffness <L> 1.28595 hartree
He: worst mode repulsion <2K> 0.37780 hartree
He: overlap of worst mode with breathing 0.9905
He: kappa for p-type perturbations 0.17827
He: one-exponent model kappa 0.28571, map slope -0.28571
He: damping limit 1.5458, best alpha 0.8719, best rate 0.1281
He: measured multiplier at alpha 1.4995: -0.9400
He: measured multiplier at alpha 1.5922: -1.0600
He: plain iteration, mean radii (bohr) 0.9330 0.9258 0.9277 0.9271 0.9273 0.9273
H-: total energy -0.487930, orbital energy -0.046222
H-: mean radius 2.5040 bohr
H-: kappa 1.17815, second kappa 0.11501
H-: lowest Jacobian eigenvalue, finite diff. -1.17815
H-: worst mode stiffness <L> 0.11351 hartree
H-: worst mode repulsion <2K> 0.13373 hartree
H-: overlap of worst mode with breathing 0.9509
H-: kappa for p-type perturbations 0.43293
H-: one-exponent model kappa 1.20000, map slope -1.20001
H-: damping limit 0.9182, best alpha 0.6293, best rate 0.3707
H-: measured multiplier at alpha 0.8907: -0.9400
H-: measured multiplier at alpha 0.9458: -1.0600
H-: plain iteration, mean radii (bohr) 2.8075 2.2665 2.8886 2.1931 3.0839 2.0991
Measured plain multipliers: He -0.2938, H- -1.1782
He: plain iteration, steps to density change 1e-8: 14
H-: alpha 0.3000, steps to density change 1e-8: 41
H-: alpha 0.6293, steps to density change 1e-8: 17
H-: alpha 0.8723, steps to density change 1e-8: 149
H-: alpha 1.0000, steps to density change 1e-8: not reached in 400
Z*kappa: large-Z limit 0.39432, at Z=40 0.40091
Critical charge with kappa = 1: 1.05766 (model 1.0625)
Energy gain of two different orbitals at Zc-0.02: 1.381e-03
Energy gain of two different orbitals at Zc+0.02: 8.9e-16
H- cycle, 25 functions: mean radii 1.5049 and 28.27 bohr
H- cycle, 25 functions: outer level 0.000898, W from -0.487930 to -0.499098
H- cycle, 40 functions: mean radii 1.5015 and 46.77 bohr
H- cycle, 40 functions: outer level 0.000395, W from -0.487930 to -0.499604
H-: W by direct minimisation, 40 functions: -0.499604
Static H field: scattering length -9.447 bohr, no node
no test failed
```
